Capacitance and mean thickness of a rough dielectric film

An oxide deposited on a two-dimensional semiconductor often starts as separate islands, because the surface offers few sites where growth can begin. The islands later merge into a closed film that is still thick where they stood and thin between them. Its thickness can be inferred from its capacitance. This problem compares that inferred value with the true mean thickness.

The film consists of one dielectric of relative permittivity εr, and ε = ε0 εr. Its thickness t(x,y), measured along the normal z to the mean plane, obeys 0 < t_min ≤ t ≤ t_max: there are no pinholes. Both electrodes touch the film everywhere, and each is an equipotential until part (f). A is the area projected on the mean plane, and ⟨…⟩ is an average over it. The true mean thickness is m = ⟨t⟩, the film volume divided by A. The inferred thickness is that of a flat film with the same A, εr and capacitance C:

t_C = εA/C.

**(a) In the local parallel-plate approximation each narrow column of film acts as a flat capacitor of its own thickness. Express t_C as an average over the film.**

Let V be the voltage between the electrodes. A column of area dA and thickness t has the field V/t, so its electrode carries the charge

dQ = ε (V/t) dA.

All columns share the same V, so their charges add:

C = Q/V = ε ∫ dA/t = εA ⟨1/t⟩.

Inserting this in the definition of t_C gives

t_C = 1/⟨1/t⟩.

Capacitance therefore measures the harmonic mean of the thickness, while the film volume measures the arithmetic mean m.

**(b) Prove that t_C ≤ m, and find when the two are equal.**

Write 1/t as its tangent line at t = m plus a remainder:

1/t = 1/m − (t − m)/m² + (t − m)²/(m² t).

To check this, put the right-hand side over the common denominator m² t. The numerator is

mt − t(t − m) + (t − m)²
= mt − t² + mt + t² − 2mt + m²
= m²,

and m²/(m² t) = 1/t, as required. No term has been neglected.

Now average over the area. Since ⟨t − m⟩ = 0, the linear term vanishes:

⟨1/t⟩ = 1/m + ⟨(t − m)²/t⟩/m².

Multiplying by m and using ⟨1/t⟩ = 1/t_C gives

m/t_C = 1 + ⟨(t − m)²/t⟩/m.

The last term is an average of a non-negative quantity, because t > 0. Hence m/t_C ≥ 1, which is

t_C ≤ m.

Equality requires the average to vanish. A non-negative quantity has zero average only if it is zero everywhere, apart from a set of zero area. Equality therefore holds for a film of uniform thickness and for no other.

The physical reason is the curvature of 1/t. If material is moved from one place to another, the thinned place gains more capacitance than the thickened place loses, provided that the thinned place was no thicker to begin with. A true pinhole would bring the electrodes into contact, and the short circuit would leave no film capacitance to interpret.

**(c) Bound the discrepancy using the variance σ² = ⟨(t − m)²⟩, and find its form for weak roughness.**

Everywhere in the film 1/t_max ≤ 1/t ≤ 1/t_min. Multiplying by (t − m)², averaging, and dividing by m gives

σ²/(m t_max) ≤ m/t_C − 1 ≤ σ²/(m t_min).

For weak roughness t_min and t_max both approach m, so both bounds approach σ²/m². To leading order

m/t_C ≈ 1 + σ²/m².

Inverting this with 1/(1 + x) ≈ 1 − x for small x yields

t_C ≈ m − σ²/m.

The deficit is thus quadratic in the roughness. At fixed m, halving a small σ reduces it to about a quarter.

**(d) Let the film be corrugated, t = m + a cos θ with θ = 2πx/Λ and 0 ≤ a < m. Find t_C in closed form. Evaluate it for m = 8 nm, a = 3 nm and εr = 18.**

The cosine is symmetric, so half a period suffices for the average:

⟨1/t⟩ = (1/π) ∫₀^π dθ/(m + a cos θ).

Substitute u = tan(θ/2). Then cos θ = (1 − u²)/(1 + u²) and dθ = 2 du/(1 + u²), while u runs from 0 to ∞. The denominator becomes

m + a cos θ = [(m + a) + (m − a)u²]/(1 + u²).

The factors 1 + u² cancel, leaving

∫₀^π dθ/(m + a cos θ) = ∫₀^∞ 2 du/[(m + a) + (m − a)u²].

For positive p and r, ∫₀^∞ du/(p + r u²) = π/(2√(pr)). With p = m + a and r = m − a the integral equals π/√(m² − a²). Therefore

t_C = √(m² − a²).

For a = 0 this returns m. As a approaches m it tends to zero although the mean thickness is unchanged: the thin valleys then dominate the capacitance. A real film would leak or break down before that limit.

For the stated values,

t_C = √(64 − 9) nm = √55 nm = 7.416 nm.

The deficit is 0.584 nm, and m/t_C = 1.079. With ε = 1.594 × 10⁻¹⁰ F/m, the capacitance per area is

C/A = 1.594 × 10⁻¹⁰/(7.416 × 10⁻⁹) F/m² = 2.149 μF/cm².

A flat film of the same volume would have 1.992 μF/cm².

The average of cos² θ is 1/2, so σ² = a²/2 = 4.5 nm² and σ = 2.12 nm. With t_min = 5 nm and t_max = 11 nm, the bounds of part (c) are

4.5/(8 × 11) = 0.051 and 4.5/(8 × 5) = 0.113.

The actual value of m/t_C − 1, 0.079, lies between them. The weak-roughness formula gives 8 − 4.5/8 = 7.438 nm, which is 0.021 nm above the closed form.

**(e) Field lines in a rough film also bend sideways. Can this reverse the inequality?**

Let φ be the true potential. The stored energy is CV²/2, and it is at least the field energy inside the film:

CV²/2 ≥ (ε/2) ∫ |∇φ|² dA dz.

Any fringing field outside the film adds positive energy. Dropping the lateral components of ∇φ can only lower the right-hand side, so

CV² ≥ ε ∫ dA ∫ (∂φ/∂z)² dz.

Assume that each surface has a single height above every point of the plane, with no overhangs. Each vertical column then runs through the film from one electrode to the other, and ∂φ/∂z integrates to V, up to a sign. The Cauchy–Schwarz inequality gives

V² = [∫ (∂φ/∂z) dz]² ≤ t ∫ (∂φ/∂z)² dz.

Dividing by t and inserting the result above,

C ≥ ε ∫ dA/t.

The right-hand side is the local capacitance of part (a). The full capacitance is at least as large, so the thickness inferred from it is at most the local t_C, and hence at most m. Lateral fields do not reverse the inequality.

For the corrugated film on a flat lower electrode with Λ = 100 nm, a numerical solution of Laplace's equation gives an inferred thickness of 7.375 nm. This is 0.041 nm below the local value, or 7% of the roughness deficit. For Λ = 1000 nm, with m and a held fixed, it is 7.4158 nm against the local 7.4162 nm. The local approximation improves as the corrugation becomes long compared with the film thickness. It is poor for short corrugations: at Λ = 20 nm the inferred thickness is 6.79 nm, and the deficit is about twice the local one.

**(f) The lower electrode is now a monolayer semiconductor, whose potential shifts as it is charged. What does the uncorrected measurement give, and what bound remains?**

Let n be the local carrier density, q the elementary charge and T the temperature. Let μ be the electrochemical potential measured from the local band edge. Apart from a constant, the gate voltage is the oxide voltage plus the channel term:

V_G = q n t/ε + μ/q.

Differentiating with respect to the charge density qn at fixed t gives

dV_G/d(qn) = t/ε + 1/C_q, where C_q = q² dn/dμ.

The channel thus acts as a capacitance C_q per area in series with the oxide. For a parabolic band with total spin and valley degeneracy g and effective mass m*, the density of states is D = g m*/(2πħ²), and

n = D k_B T ln(1 + e^η), η = μ/(k_B T).

Differentiation gives dn/dμ = D e^η/(1 + e^η) = D[1 − 1/(1 + e^η)]. Since 1 + e^η = exp[n/(D k_B T)],

C_q = q² D {1 − exp[−n/(D k_B T)]}.

Define s = ε/C_q, the film thickness that would have the same capacitance per area as the channel. Each column then behaves like a film of thickness t + s, and the raw reading is

t_raw = 1/⟨1/(t + s)⟩.

Part (b) applies to any positive function, hence also to t + s:

t_raw ≤ m + ⟨s⟩, or t_raw − ⟨s⟩ ≤ m.

The raw reading itself can exceed m, but the reading after subtraction of the mean series thickness cannot.

Take g = 4, m* = 0.5 electron masses, T = 300 K and a mean density of 5 × 10¹² cm⁻². Solving the voltage equation at each place for one common V_G gives 7.20 × 10¹² cm⁻² under the thinnest oxide and 3.49 × 10¹² cm⁻² under the thickest. The corresponding s are 0.489 nm and 0.863 nm, with mean 0.677 nm. The capacitance falls to 1.975 μF/cm², and the readings are

t_raw = 8.070 nm, t_raw − ⟨s⟩ = 7.394 nm.

The raw reading lies above the true mean of 8 nm, and the corrected one lies below it. These are local values. With lateral fields included at Λ = 100 nm, the raw reading is 8.028 nm, still above the mean; at Λ = 30 nm it falls to 7.71 nm, below the mean. In this example the channel nearly cancels the effect of roughness. Agreement between a raw reading and an independently known mean thickness is therefore no proof that the film is smooth.

The corrected value is also slightly below t_C = 7.416 nm. The variation of s is responsible: a uniform s of 0.677 nm would give √(8.677² − 9) − 0.677 = 7.465 nm, above t_C. In the actual solution s is larger where t is larger, which widens the spread of t + s and lowers its harmonic mean.

**(g) Which other departures from the assumptions matter for a real gate oxide?**

*Air in the valleys.* Suppose a flat upper electrode rests on the peaks instead of following the surface. The air gap t_max − t is in series with the oxide and counts as εr times its own thickness. The equivalent local thickness, in nm, is

t + 18(11 − t) = 198 − 17t = 62 − 51 cos θ.

By part (d), the reading is √(62² − 51²) = 35.3 nm, far above the mean oxide thickness. This is a local estimate for long corrugations; at Λ = 100 nm, lateral fields lower it to about 33 nm. The inequality is not violated, because the gap now contains two dielectrics.

*Wrong permittivity.* If ε′ is assumed instead of εr, the reading becomes (ε′/εr) t_C. It exceeds m once ε′/εr > m/t_C = 1.079. In the example, an assumed permittivity above about 19.4 is enough.

*Breakdown and leakage.* At the density of part (f), the thinnest oxide carries 0.362 V across 5 nm, a field of 0.72 MV/cm. Breakdown fields of good HfO2 films are roughly a few MV/cm, so the example is not close to breakdown. For tunnelling, a barrier of 1.5 eV and a tunnelling mass of 0.15 electron masses give a WKB transmission of 1.3 × 10⁻¹⁰ at this place. If carriers strike the barrier 10¹⁴ times per second, the leakage conductance is about 0.5% of the capacitive admittance at 1 MHz. This is a rough estimate: a barrier lower by 0.3 eV would raise it to about 9%. It also omits conduction through defects. The ratio is inversely proportional to the frequency, so at 100 kHz it is ten times larger.

*The real case.* The parameters are rough values for HfO2 grown by atomic layer deposition on monolayer MoS2. The roughness of 2.1 nm represents poor nucleation and is large for a good gate oxide. With σ = 0.5 nm at the same mean thickness, the weak-roughness deficit would be only 0.25/8 ≈ 0.03 nm. This holds for corrugations long compared with the thickness and without deep pits. For a cosine profile with the same σ, lateral fields raise the deficit to 0.08 nm at Λ = 20 nm and 0.15 nm at Λ = 10 nm. Pits 5 nm deep on 1% of the area, which also have σ = 0.5 nm, give 0.08 nm in the local approximation. Real devices break the assumption of a metallic lower electrode: in the example, the channel raises the reading by 8.070 − 7.416 = 0.65 nm. The channel charge also lies inside the monolayer, not at its surface. A distance of 0.3 nm at a relative permittivity of 6 would add 0.9 nm to s, and slightly more to the reading. The example omits this. A device may also contain a seed layer, which breaks the assumption of a single dielectric. A layer of thickness d and relative permittivity ε_i adds (εr/ε_i)d to s. For d = 1 nm and ε_i = 4 this is 4.5 nm, much more than the roughness deficit. The inequality can therefore be used as a check on a measured film only after the equivalent thickness of such series layers has been subtracted and the permittivity has been established independently.

The measuring frequency must also be low enough for the channel to charge fully through its own resistance. With a mobility of 10 cm²/(V s), a channel 10 μm long that is charged from one end shows about 23% too little capacitance at 1 MHz if the meter reports a parallel equivalent capacitance, and about 5% too little if it reports a series one. The inferred thickness is then too large. In the parallel case even the corrected reading exceeds m: in the example it is about 9.8 nm. These figures use the mean density, as for current along the ridges; for current across them they become 25%, 6% and 10.1 nm. At 100 kHz the loss is below 0.5% in both directions.

Numbers as computed

```
INPUTS (rough typical values)
relative permittivity: 18
true mean thickness m: 8.000 nm
corrugation amplitude a: 3.000 nm
lateral period: 100 nm
temperature: 300 K
mean carrier density: 5.00e+12 cm^-2
channel mass: 0.50 m_e, degeneracy 4
tunnel barrier: 1.50 eV, mass 0.15 m_e
attempt rate: 1.0e+14 1/s
measuring frequency: 1.0 MHz
LOCAL PARALLEL-PLATE RESULT
thinnest and thickest place: 5.000, 11.000 nm
rms roughness sigma: 2.121 nm
capacitance, rough film: 2.1490 uF/cm^2
capacitance, flat film of thickness m: 1.9922 uF/cm^2
inferred thickness t_C: 7.4162 nm
deficit m - t_C: 0.5838 nm
ratio m/t_C: 1.0787
lower bound on m/t_C - 1: 0.0511
upper bound on m/t_C - 1: 0.1125
weak-roughness estimate of t_C: 7.4375 nm
NEGLECTED EFFECTS
t_C with lateral fields: 7.3751 nm
shift of t_C by lateral fields: -0.0411 nm
relative boundary error of field solution: 2.3e-12
t_C with lateral fields, period 1000 nm: 7.4158 nm
density, thinnest place: 7.20e+12 cm^-2
density, thickest place: 3.49e+12 cm^-2
mean series thickness <s>: 0.6767 nm
s at thinnest, thickest: 0.4893, 0.8631 nm
capacitance with channel: 1.9749 uF/cm^2
raw inferred thickness with channel: 8.0701 nm
raw reading minus <s>: 7.3935 nm
reading with air under flat electrode: 35.26 nm
oxide voltage at thinnest place: 0.362 V
field at thinnest place: 0.724 MV/cm
WKB transmission there: 1.3e-10
leakage/capacitive admittance there: 5.3e-03
```
